# Phases and Hermiticity of KKR structure constants for multi-atom cells: a numerical check

```python
# KKR structure constants for a lattice with basis (Rydberg units, bohr, E=kappa^2).
# G_k(r)=sum_R exp(ik.R) G0(r-R), G0=-exp(i kappa r)/(4 pi r); sites R+tau_s, tau_st=tau_s-tau_t.
# G_k(tau_st+rho-rho') = delta_st kappa sum j n Y Y + sum j_l Y_L A^{st}_{LL'} j_l' Y_L' (real Y_L).
# Under test: Ewald formula A = 4 pi sum i^(l-l'-l'') C D, D=D1+D2+D3, phase exp(iq.tau_st), q=k+K;
# A Hermitian for E>0, A^dagger=(-1)^(l+l')A for E<0, B=kappa^l A kappa^l' with B(E)^dagger=B(E*);
# g=A+i kappa; reciprocity; tau_s->tau_s+T_s gives A^{st}->exp(ik.(T_s-T_t))A^{st};
# At=exp(-ik.tau_st)A shift invariant; folding; KKR roots det[kappa cot(delta)+A]=0.
# Reference: quadrature projection of G_k built from direct lattice sums (no Ewald, no Gaunt).
import numpy as np
from scipy.special import spherical_jn as jn, spherical_yn as yn
from scipy.optimize import brentq
from scipy.constants import physical_constants as pc
pi = np.pi
RY_EV = pc['Rydberg constant times hc in eV'][0]
leg = np.polynomial.legendre.leggauss

def real_Y(lmax, v):
    r = np.linalg.norm(v, axis=1)
    ct, st, ph = v[:, 2]/r, np.hypot(v[:, 0], v[:, 1])/r, np.arctan2(v[:, 1], v[:, 0])
    Y = np.zeros(((lmax+1)**2, len(v)))
    pmm = np.full(len(v), 1/np.sqrt(4*pi))
    for m in range(lmax+1):
        if m > 0:
            pmm = np.sqrt((2*m+1)/(2*m))*st*pmm
        p2, p1 = np.zeros(len(v)), pmm
        for l in range(m, lmax+1):
            if l > m:
                a = np.sqrt((4*l*l-1)/(l*l-m*m))
                b = np.sqrt(((l-1)**2-m*m)/(4*(l-1)**2-1)) if l > m+1 else 0.0
                p2, p1 = p1, a*(ct*p1-b*p2)
            if m == 0:
                Y[l*l+l] = p1
            else:
                Y[l*l+l+m] = np.sqrt(2)*p1*np.cos(m*ph)
                Y[l*l+l-m] = np.sqrt(2)*p1*np.sin(m*ph)
    return Y

def sphere(n):
    x, w = leg(n)
    ph = (np.arange(2*n)+0.5)*pi/n
    s = np.sqrt(1-x*x)
    pts = np.stack([np.outer(s, np.cos(ph)).ravel(), np.outer(s, np.sin(ph)).ravel(),
                    np.repeat(x, 2*n)], axis=1)
    return pts, np.repeat(w, 2*n)*pi/n

def points(rows, centre, rmax):
    n = np.ceil((rmax+np.linalg.norm(centre))*np.linalg.norm(np.linalg.inv(rows), axis=0)).astype(int)
    g = np.stack(np.meshgrid(*[np.arange(-m, m+1) for m in n], indexing='ij'), -1).reshape(-1, 3)@rows
    return g[np.linalg.norm(g-centre, axis=1) < rmax]

def ells(lmax):
    return np.repeat(np.arange(lmax+1), 2*np.arange(lmax+1)+1)
def kap(E):
    z = np.sqrt(E+0j)
    return -z if z.imag < 0 else z
def recip(lat):
    return 2*pi*np.linalg.inv(lat).T
def rel(a, b):
    return np.max(np.abs(a-b))/np.max(np.abs(b))
def cf(z):
    return f"{z.real:+.6f}{z.imag:+.6f}i"

gp, gw = sphere(10)
Y8 = real_Y(8, gp)
assert np.max(np.abs((Y8*gw)@Y8.T-np.eye(81))) < 1e-12
gaunt = ((Y8[:25, None, :]*Y8[None, :25, :]*gw).reshape(625, -1)@Y8.T).reshape(25, 25, 81)
l4, l8 = ells(4), ells(8)
COUPLE = 4*pi*np.round(np.cos(pi/2*(l4[:, None, None]-l4[None, :, None]-l8[None, None, :])))*gaunt
ux, uw = leg(64)
ux, uw = 4*(ux+1), 4*uw

class Ewald:
    def __init__(self, lat, basis, k, lmax, eta=1.0, drop_phase=False):
        self.basis, self.lmax, self.eta, self.drop = basis, lmax, eta, drop_phase
        self.vol, self.l = abs(np.linalg.det(lat)), ells(2*lmax)
        self.q = k+points(recip(lat), -k, np.sqrt(55*eta))
        self.q2 = np.sum(self.q**2, axis=1)
        self.sq = real_Y(2*lmax, self.q)*np.sqrt(self.q2)[None, :]**self.l[:, None]
        self.real = {}
        for s in range(len(basis)):
            for t in range(len(basis)):
                tau = basis[s]-basis[t]
                R = points(lat, tau, np.sqrt(220/eta))
                R = R[np.linalg.norm(R-tau, axis=1) > 1e-9]
                a = np.linalg.norm(R-tau, axis=1)
                self.real[s, t] = (a, real_Y(2*lmax, R-tau)*a[None, :]**self.l[:, None]*np.exp(1j*R@k))
    def D(self, E, s, t):
        l, eta, kp = self.l, self.eta, kap(E)
        ph = 1.0 if self.drop else np.exp(1j*self.q@(self.basis[s]-self.basis[t]))
        D1 = 4*pi/self.vol*(1j/kp)**l*(self.sq@(ph*np.exp((E-self.q2)/eta)/(E-self.q2)))
        a, sa = self.real[s, t]
        xi = np.sqrt(eta)/2+ux[None, :]/a[:, None]
        base = uw[None, :]/a[:, None]*np.exp(-(a[:, None]*xi)**2+E/(4*xi**2))
        I = np.array([np.sum(base*xi**(2*n), axis=1) for n in range(2*self.lmax+1)])
        D2 = -2/np.sqrt(pi)*(2/kp)**l*np.sum(sa*I[l], axis=1)
        D3 = np.zeros(len(l), complex)
        if s == t:
            term, tot = 1.0+0j, 0j
            for n in range(80):
                tot += term/(2*n-1)
                term *= E/eta/(n+1)
            D3[0] = -np.sqrt(eta)/(2*pi)*tot
        return D1, D2, D3
    def A(self, E):
        n, ns = (self.lmax+1)**2, len(self.basis)
        c = COUPLE[:n, :n, :len(self.l)]
        return np.block([[c@sum(self.D(E, s, t)) for t in range(ns)] for s in range(ns)])

class Reference:
    # G(E) = sum_j L_j(E) G(E_j) + (1/vol) sum_K exp(iq.r) prod_j[(E-E_j)/(q^2-E_j)]/(E-q^2)
    nodes = np.array([-4., -6., -8., -10., -12.])
    r1, r2 = 0.75, 0.55
    def __init__(self, lat, basis, k):
        self.lat, self.basis, self.k, self.vol = lat, basis, k, abs(np.linalg.det(lat))
        p, w = sphere(8)
        self.W = real_Y(2, p)*w
        self.x = self.r1*p[:, None, :]-self.r2*p[None, :, :]
        self.q = k+points(recip(lat), -k, 18.0)
        self.q2 = np.sum(self.q**2, axis=1)
        self.u = self.W@np.exp(1j*self.r1*(p@self.q.T))
        self.v = self.W@np.exp(-1j*self.r2*(p@self.q.T))
        ns = len(basis)
        self.P = {(s, t): self.lattice(s, t, np.sqrt(-self.nodes)) for s in range(ns) for t in range(ns)}
    def lattice(self, s, t, gam):
        tau = self.basis[s]-self.basis[t]
        acc = np.zeros((len(gam),)+self.x.shape[:2], complex)
        for R in points(self.lat, tau, 14.0):
            if np.linalg.norm(R-tau) > 1e-9:
                d = np.linalg.norm(self.x+(tau-R), axis=2)
                acc -= np.exp(1j*(self.k@R))*(np.exp(-gam[:, None, None]*d)/(4*pi*d))
        return np.array([self.W@g@self.W.T for g in acc])
    def jj(self, E):
        l = ells(2)
        return np.outer(jn(l, kap(E)*self.r1), jn(l, kap(E)*self.r2))
    def block(self, E, s, t):
        Ej = self.nodes
        Lw = np.array([np.prod([(E-b)/(a-b) for b in Ej if b != a]) for a in Ej])
        f = np.prod((E-Ej[:, None])/(self.q2[None, :]-Ej[:, None]), axis=0)/(E-self.q2)
        f = f*np.exp(1j*self.q@(self.basis[s]-self.basis[t]))/self.vol
        P = (self.u*f)@self.v.T+np.tensordot(Lw, self.P[s, t], 1)
        if s == t:
            d = np.linalg.norm(self.x, axis=2)
            g = np.cos(kap(E)*d)-sum(c*np.exp(-np.sqrt(-e)*d) for c, e in zip(Lw, Ej))
            P = P+self.W@(g/(4*pi*d))@self.W.T
        return P/self.jj(E)
    def A(self, E):
        ns = len(self.basis)
        return np.block([[self.block(E, s, t) for t in range(ns)] for s in range(ns)])

def site_phase(vals, n):
    return np.repeat(np.exp(1j*np.asarray(vals)), n)
def conj_by(u, A):
    return u[:, None]*A*u.conj()[None, :]
TOL = 1e-5  # angular aliasing of the reference quadrature is about 1e-6 or smaller

# ---- triclinic cell with three sites
lat3 = np.array([[6, 0, 0], [1, 5.5, 0], [0.8, 1.2, 6.5]])
bas3 = np.array([[0, 0, 0], [3.4, 2.0, 1.1], [1.5, 3.2, 3.6]])
k3 = np.array([0.23, -0.17, 0.31])@recip(lat3)
ref3, ew3, ew3m = Reference(lat3, bas3, k3), Ewald(lat3, bas3, k3, 2), Ewald(lat3, bas3, -k3, 2)
l3 = np.tile(ells(2), 3)
Ep, En, Ec = 0.4, -0.5, -3+2j
Rp, Rn, Rc, Rcc = ref3.A(Ep), ref3.A(En), ref3.A(Ec), ref3.A(np.conj(Ec))
err_def = max(rel(ew3.A(Ep), Rp), rel(ew3.A(En), Rn), rel(ew3.A(Ec), Rc))
assert err_def < TOL
err_eta = rel(Ewald(lat3, bas3, k3, 2, 0.6).A(Ep), Ewald(lat3, bas3, k3, 2, 2.0).A(Ep))
assert err_eta < 1e-9
err_drop = rel(Ewald(lat3, bas3, k3, 2, drop_phase=True).A(Ep), Rp)
assert err_drop > 1e-2
herm_p = rel(Rp.conj().T, Rp)
herm_n = rel(Rn.conj().T, (-1.0)**(l3[:, None]+l3[None, :])*Rn)
plain_n = rel(Rn.conj().T, Rn)
assert herm_p < TOL and herm_n < TOL and plain_n > 1e-2 and rel(Rc.conj().T, Rc) > 1e-2
scaled = lambda A, E: kap(E)**l3[:, None]*A*kap(E)**l3[None, :]
assert rel(scaled(Rc, Ec).conj().T, scaled(Rcc, np.conj(Ec))) < TOL
assert rel(ew3m.A(Ec).T, Rc) < TOL and rel(ew3m.A(Ep), Rp.conj()) < TOL
assert rel(sum(ew3.D(Ep, 0, 2)).conj(), (-1.0)**ells(4)*sum(ew3.D(Ep, 2, 0))) < 1e-10
gfull = ew3.A(Ec)+1j*kap(Ec)*np.eye(27)
for s, t in [(1, 1), (0, 2)]:
    gdir = ref3.lattice(s, t, np.array([-1j*kap(Ec)]))[0]/ref3.jj(Ec)
    assert rel(gfull[9*s:9*s+9, 9*t:9*t+9], gdir) < TOL
T3 = np.array([[0, 0, 0], [1, 0, -1], [0, 2, 1]])@lat3
K3 = np.array([1, -1, 2])@recip(lat3)
As3 = Ewald(lat3, bas3+T3, k3, 2).A(Ep)
assert rel(As3, conj_by(site_phase(T3@k3, 9), Rp)) < TOL and rel(As3, Rp) > 1e-2
At3 = conj_by(site_phase(-bas3@k3, 9), Rp)
assert rel(conj_by(site_phase(-(bas3+T3)@k3, 9), As3), At3) < TOL
AK3 = Ewald(lat3, bas3, k3+K3, 2).A(Ep)
assert rel(AK3, Rp) < TOL
assert rel(conj_by(site_phase(-bas3@(k3+K3), 9), AK3), conj_by(site_phase(-bas3@K3, 9), At3)) < TOL

# ---- folding: bcc as simple cubic with two sites
ab = 5.0
kb = np.array([0.21, 0.13, -0.34])*2*pi/ab
bcc = ab/2*np.array([[-1., 1, 1], [1, -1, 1], [1, 1, -1]])
basb = np.array([[0, 0, 0], [ab/2, ab/2, ab/2]])
Asc = Ewald(ab*np.eye(3), basb, kb, 2).A(0.5)
Ap1 = Ewald(bcc, basb[:1], kb, 2).A(0.5)
Ap2 = Ewald(bcc, basb[:1], kb+np.array([2*pi/ab, 0, 0]), 2).A(0.5)
Atb = conj_by(site_phase(-basb@kb, 9), Asc)
assert rel(Atb[:9, :9]+Atb[:9, 9:], Ap1) < 1e-9
err_fold = rel(np.linalg.eigvalsh(Asc),
               np.sort(np.concatenate([np.linalg.eigvalsh(Ap1), np.linalg.eigvalsh(Ap2)])))
assert err_fold < 1e-9

# ---- worked example: ideal hcp
a0 = 4.0
c0 = a0*np.sqrt(8/3)
lat = np.array([[a0, 0, 0], [a0/2, a0*np.sqrt(3)/2, 0], [0, 0, c0]])
bas = np.array([np.zeros(3), np.array([1/3, 1/3, 1/2])@lat])
b = recip(lat)
kf = np.array([0.4, 0.1, 0.2])
k, E, eta = kf@b, 0.6, 1.0
ew = Ewald(lat, bas, k, 2, eta)
A, Aref = ew.A(E), Reference(lat, bas, k).A(E)
err_hcp = rel(A, Aref)
assert err_hcp < TOL
T = np.array([np.zeros(3), np.array([1, -2, 1])@lat])
Ash = Ewald(lat, bas+T, k, 2).A(E)
assert rel(Ash, conj_by(site_phase(T@k, 9), Aref)) < TOL
At = conj_by(site_phase(-bas@k, 9), A)
AtK = conj_by(site_phase(-bas@(k+b[0]), 9), Ewald(lat, bas, k+b[0], 2).A(E))
assert rel(AtK, conj_by(site_phase(-bas@b[0], 9), At)) < 1e-9
face = Ewald(lat, bas, np.array([0.4, 0.1, 0.5])@b, 2).A(E)
assert abs(face[0, 9]) < 1e-9 and abs(A[0, 9]) > 1e-2

V0, S = np.array([1.0, 2.0]), 1.8
def cot_delta(En_, v0, l):
    # power-series regular solution for V=-v0 (1-r^2/S^2)^3, coefficients scaled by S^(2n)
    w = S*S*np.array([-v0-En_, 3*v0, -3*v0, v0])
    c = [1.0]
    for n in range(1, 90):
        c.append(sum(w[p]*c[n-1-p] for p in range(4) if n-1-p >= 0)/(2*n*(2*n+2*l+1)))
    c = np.array(c)
    Lg = (l+np.sum(2*np.arange(90)*c)/np.sum(c))/S
    kp = np.sqrt(En_)
    x = kp*S
    return (kp*yn(l, x, True)-Lg*yn(l, x))/(kp*jn(l, x, True)-Lg*jn(l, x))
def secular(En_, ewald):
    d = np.concatenate([np.sqrt(En_)*np.array([cot_delta(En_, v, l) for l in range(5)])[l4] for v in V0])
    sc = (1+d*d)**-0.25
    return np.linalg.det(sc[:, None]*(np.diag(d)+ewald.A(En_))*sc[None, :]).real
qs = k+points(b, -k, 7.0)
dK = qs[:, None, :]-qs[None, :, :]
gu, inv = np.unique(np.round(np.linalg.norm(dK, axis=2), 9).ravel(), return_inverse=True)
rx, rw = leg(50)
rx, rw = S*(rx+1)/2, S*rw/2
form = (4*pi*np.sinc(np.outer(gu, rx)/pi)@(rw*rx**2*(1-rx**2/S**2)**3))[inv].reshape(len(qs), len(qs))
H = np.diag(np.sum(qs**2, axis=1))-form/ew.vol*sum(v*np.exp(-1j*dK@t) for v, t in zip(V0, bas))
Epw = np.linalg.eigvalsh(H)[:2]
e4, e4s = Ewald(lat, bas, k, 4), Ewald(lat, bas+T, k, 4)
Ek = np.array([brentq(secular, e-5e-3, e+5e-3, args=(e4,), xtol=1e-12) for e in Epw])
Es = np.array([brentq(secular, e-5e-3, e+5e-3, args=(e4s,), xtol=1e-12) for e in Epw])
assert np.max(np.abs(Ek-Epw)) < 1e-5 and np.max(np.abs(Es-Ek)) < 1e-9

print(f"triclinic 3 sites: E = {Ep}, {En}, {Ec} Ry; relative deviations:")
print(f"  Ewald vs definition {err_def:.1e}; eta 0.6 vs 2.0 Ry {err_eta:.1e}")
print(f"  sublattice phase dropped {err_drop:.3f}")
print(f"  Hermiticity E>0 {herm_p:.1e}; signed E<0 {herm_n:.1e}; plain E<0 {plain_n:.3f}")
print(f"bcc folding (a = {ab} bohr, E = 0.5 Ry) eigenvalue deviation {err_fold:.1e}")
print(f"hcp a = {a0} bohr, c = {c0:.6f} bohr, volume = {ew.vol:.5f} bohr^3")
print("tau_2 (bohr) =", np.round(bas[1], 6))
print("k (fractional) =", kf, " k (1/bohr) =", np.round(k, 6))
print(f"E = {E} Ry, kappa = {np.sqrt(E):.6f} 1/bohr, eta = {eta} Ry")
print("lowest poles q^2 (Ry) =", np.round(np.sort(ew.q2)[:3], 6))
for s, t in [(0, 0), (0, 1), (1, 0)]:
    d = ew.D(E, s, t)
    print(f"D^{s+1}{t+1}_00 (1/bohr): D1 {cf(d[0][0])} D2 {cf(d[1][0])}")
    print(f"   D3 {cf(d[2][0])} total {cf(sum(d)[0])}")
print(f"A_ss / D_00 = {COUPLE[0, 0, 0]:.6f}")
for name, i, j in [("A11 s,s", 0, 0), ("A11 s,pz", 0, 2), ("A11 pz,s", 2, 0), ("A12 s,s", 0, 9),
                   ("A21 s,s", 9, 0), ("A12 s,pz", 0, 11), ("A21 pz,s", 11, 0), ("A12 pz,s", 2, 9)]:
    print(f"{name} (1/bohr): Ewald {cf(A[i, j])} definition {cf(Aref[i, j])}")
print(f"g11 s,s (1/bohr) = {cf(A[0, 0]+1j*np.sqrt(E))}")
print(f"hcp Ewald vs definition, relative {err_hcp:.1e}")
print(f"shift T_2 = a1-2a2+a3: k.T = {k@T[1]:.6f} rad, exp(-ik.T) = {cf(np.exp(-1j*k@T[1]))}")
print(f"shifted A12 s,s (1/bohr) = {cf(Ash[0, 9])}, ratio = {cf(Ash[0, 9]/A[0, 9])}")
print(f"shifted A12 s,pz (1/bohr) = {cf(Ash[0, 11])}")
print(f"k.tau_2 = {k@bas[1]:.6f} rad, At12 s,s (1/bohr) = {cf(At[0, 9])}")
print(f"At12 s,s at k+b1 (1/bohr) = {cf(AtK[0, 9])}, ratio = {cf(AtK[0, 9]/At[0, 9])}")
print(f"|A12 s,s| at kz = pi/c (1/bohr) = {abs(face[0, 9]):.1e}")
print(f"wells V0 = {V0} Ry, S = {S} bohr, lmax = 4, plane waves = {len(qs)} (49 Ry)")
for i in range(2):
    for s in range(2):
        dl = [np.arctan(1/cot_delta(Ek[i], V0[s], l)) for l in range(3)]
        print(f"level {i+1}, site {s+1}: delta_0,1,2 (rad) = {dl[0]:.6f} {dl[1]:.6f} {dl[2]:.6f}")
    print(f"level {i+1} (Ry): KKR {Ek[i]:.7f} shifted {Es[i]:.7f} plane waves {Epw[i]:.7f}")
    print(f"level {i+1} = {Ek[i]*RY_EV:.4f} eV")
print(f"1 Ry = {RY_EV:.6f} eV")
print("success")
```

Printed output:

```
triclinic 3 sites: E = 0.4, -0.5, (-3+2j) Ry; relative deviations:
  Ewald vs definition 8.5e-08; eta 0.6 vs 2.0 Ry 2.5e-15
  sublattice phase dropped 0.888
  Hermiticity E>0 6.8e-08; signed E<0 1.4e-07; plain E<0 0.738
bcc folding (a = 5.0 bohr, E = 0.5 Ry) eigenvalue deviation 1.9e-15
hcp a = 4.0 bohr, c = 6.531973 bohr, volume = 90.50967 bohr^3
tau_2 (bohr) = [2.       1.154701 3.265986]
k (fractional) = [0.4 0.1 0.2]  k (1/bohr) = [ 0.628319 -0.18138   0.192382]
E = 0.6 Ry, kappa = 0.774597 1/bohr, eta = 1.0 Ry
lowest poles q^2 (Ry) = [0.464694 1.019859 1.451654]
D^11_00 (1/bohr): D1 +0.217838+0.000000i D2 +0.000338-0.000000i
   D3 +0.052832-0.000000i total +0.271007+0.000000i
D^12_00 (1/bohr): D1 -0.049628-0.406441i D2 -0.000093+0.001352i
   D3 +0.000000+0.000000i total -0.049721-0.405089i
D^21_00 (1/bohr): D1 -0.049628+0.406441i D2 -0.000093-0.001352i
   D3 +0.000000+0.000000i total -0.049721+0.405089i
A_ss / D_00 = 3.544908
A11 s,s (1/bohr): Ewald +0.960696+0.000000i definition +0.960696-0.000000i
A11 s,pz (1/bohr): Ewald -0.000000-0.785672i definition +0.000000-0.785672i
A11 pz,s (1/bohr): Ewald +0.000000+0.785672i definition +0.000000+0.785672i
A12 s,s (1/bohr): Ewald -0.176258-1.436004i definition -0.176258-1.436004i
A21 s,s (1/bohr): Ewald -0.176258+1.436004i definition -0.176258+1.436004i
A12 s,pz (1/bohr): Ewald -0.251579+0.057312i definition -0.251579+0.057312i
A21 pz,s (1/bohr): Ewald -0.251579-0.057312i definition -0.251579-0.057312i
A12 pz,s (1/bohr): Ewald +0.251579-0.057312i definition +0.251579-0.057312i
g11 s,s (1/bohr) = +0.960696+0.774597i
hcp Ewald vs definition, relative 3.1e-08
shift T_2 = a1-2a2+a3: k.T = 2.513274 rad, exp(-ik.T) = -0.809017-0.587785i
shifted A12 s,s (1/bohr) = -0.701467+1.265354i, ratio = -0.809017-0.587785i
shifted A12 s,pz (1/bohr) = +0.237219+0.101508i
k.tau_2 = 1.675516 rad, At12 s,s (1/bohr) = +1.446562-0.025189i
At12 s,s at k+b1 (1/bohr) = -0.701467+1.265354i, ratio = -0.500000+0.866025i
|A12 s,s| at kz = pi/c (1/bohr) = 1.7e-15
wells V0 = [1. 2.] Ry, S = 1.8 bohr, lmax = 4, plane waves = 526 (49 Ry)
level 1, site 1: delta_0,1,2 (rad) = 0.198205 0.004943 0.000073
level 1, site 2: delta_0,1,2 (rad) = 0.550764 0.010672 0.000150
level 1 (Ry): KKR 0.3082221 shifted 0.3082221 plane waves 0.3082222
level 1 = 4.1936 eV
level 2, site 1: delta_0,1,2 (rad) = 0.254946 0.020215 0.000841
level 2, site 2: delta_0,1,2 (rad) = 0.593619 0.044203 0.001729
level 2 (Ry): KKR 0.8566452 shifted 0.8566452 plane waves 0.8566452
level 2 = 11.6553 eV
1 Ry = 13.605693 eV
success
```
